**Facet balance and floor filling under simultaneous deposition and sputtering**

The program studies a surface that receives vertical deposition at gross rate $D$ and is sputtered at rate $S$, both defined on horizontal film. A facet of tilt $\theta$ stops when its relative sputter yield $y(\theta)$ equals $D/S$, while the floor rises at $D-S$. The program asserts the stopping tilts by counting vertical rays on tilted segments, and the height equation by moving surface points along their normals. A finite-difference evolution of a whole gap is compared with the predicted lip height, facet profile, wall-foot fillet and floor height. Hemisphere quadrature tests the view factors used for isotropic arrivals. For the chosen yield the marginal gross rate is 258.3 nm/min at $S=100$ nm/min: the lip stays at 400 nm until about 2.49 min, just before the floor reaches that height at 2.53 min. The output shows the lip position about 5 nm higher at the fill time. Of the neglected effects sized by the program, redeposition is the largest. The printed 0.44 of the gap volume counts only facet atoms sent below the horizon; counting every intercepted atom on the evolving profile, from facets, floor and fillet, gives about one gap volume.

## Numerical check

```python
"""
Directional deposition with simultaneous sputtering at a gap entrance.
Result under test: a facet of tilt theta has normal velocity
    V = cos(theta) * (D - S*y(theta)),
so it stops when y(theta) = D/S, while horizontal floor rises at D - S > 0.
At a sharp corner above a vertical wall the lip moves at D - S*y_max.
D: gross deposition rate on horizontal film; S: sputter rate there;
y: sputter yield per ion relative to normal incidence; p = tan(theta);
u = 1/cos(theta); Yamamura form y = u**f * exp(-sigma*(u-1)).
Lengths in nm, times in min, unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import lambertw

f, sigma = 3.0, 1.2
S = 100.0
gap_width, gap_depth, line_width = 200.0, 400.0, 500.0


def yield_u(u):
    return u**f * np.exp(-sigma * (u - 1.0))


def yield_p(p):
    return yield_u(np.sqrt(1.0 + p * p))


# Maximum of the relative yield: closed form against a direct search
u_max = f / sigma
y_max = u_max**f * np.exp(sigma - f)
theta_max = np.arccos(1.0 / u_max)
p_max = np.tan(theta_max)
angles = np.linspace(0.0, np.radians(89.0), 200001)
scan = yield_u(1.0 / np.cos(angles))
assert abs(scan.max() - y_max) < 1e-7
assert abs(angles[scan.argmax()] - theta_max) < 1e-4
D_marginal = S * y_max


# Stopping angles from Lambert W, tested by counting vertical rays
def stopping_angles(ratio):
    z = -(sigma / f) * (ratio * np.exp(-sigma))**(1.0 / f)
    return [np.arccos(1.0 / (-(f / sigma) * lambertw(z, k).real))
            for k in (0, -1)]


def ray_normal_rate(theta, D):
    """Net growth of a unit-length segment hit by equally spaced rays."""
    n_rays = 200000
    ray_x = (np.arange(n_rays) + 0.5) / n_rays
    end = np.array([np.cos(theta), -np.sin(theta)])
    normal = np.array([-end[1], end[0]])
    hits = np.count_nonzero(ray_x < end[0]) / n_rays
    cos_incidence = -np.dot(np.array([0.0, -1.0]), normal)
    return hits * (D - S * yield_u(1.0 / cos_incidence))


D_low, D_high = 200.0, 300.0
theta_1, theta_2 = stopping_angles(D_low / S)
for angle in (theta_1, theta_2):
    assert abs(ray_normal_rate(angle, D_low)) < 1e-6
assert ray_normal_rate(0.5 * (theta_1 + theta_2), D_low) < -1.0
assert ray_normal_rate(theta_1 - 0.1, D_low) > 1.0
assert ray_normal_rate(theta_2 + 0.05, D_low) > 1.0
assert abs(ray_normal_rate(theta_max, D_marginal)) < 1e-6

# Height equation: move points along normals, read height at fixed x
x_pts = np.linspace(-300.0, 300.0, 60001)
bump = 120.0 * np.exp(-(x_pts / 80.0)**2)
slope = np.gradient(bump, x_pts)
length = np.sqrt(1.0 + slope**2)
short = 1e-4
v_normal = (D_low - S * yield_u(length)) / length
moved_x = x_pts - short * v_normal * slope / length
moved_h = bump + short * v_normal / length
height_rate = (np.interp(x_pts, moved_x, moved_h) - bump) / short
inner = abs(x_pts) < 250.0
height_error = np.max(abs(height_rate - (D_low - S * yield_u(length)))[inner])
assert height_error < 0.5  # first order in the short time step

# Facet selected by the corner: tangency with the flat top
best = minimize_scalar(lambda p: -(yield_p(p) - 1.0) / p,
                       bounds=(0.05, p_max), method="bounded",
                       options={"xatol": 1e-10})
p_facet = best.x
retreat = -S * best.fun
p_fan = np.linspace(p_facet, p_max, 4001)
y_fan = yield_p(p_fan)
dy_fan = np.gradient(y_fan, p_fan, edge_order=2)
assert np.all(np.diff(dy_fan) < 0.0)  # tilts spread into a continuous fan

# Evolution of the whole gap with a monotone Godunov scheme
D = D_marginal
dx = 0.25
x = np.arange(-line_width / 2, gap_width + line_width / 2 + dx / 2, dx)
h = np.where((x <= 0.0) | (x >= gap_width), gap_depth, 0.0)
lip = int(np.argmin(abs(x)))
centre = int(np.argmin(abs(x - gap_width / 2)))


def height_speed(p):
    return D - S * yield_p(p)


def godunov_speed(height):
    padded = np.pad(height, 1, mode="edge")
    diff = np.diff(padded) / dx
    left, right = diff[:-1], diff[1:]
    low, high = np.minimum(left, right), np.maximum(left, right)
    speed = height_speed(diff)
    least = np.minimum(speed[:-1], speed[1:])
    most = np.maximum(speed[:-1], speed[1:])
    has_min = (((low <= p_max) & (high >= p_max))
               | ((low <= -p_max) & (high >= -p_max)))
    least = np.where(has_min, D - S * y_max, least)
    most = np.where((low <= 0.0) & (high >= 0.0),
                    np.maximum(most, D - S), most)
    return np.where(left <= right, most, least)


p_scan = np.linspace(0.0, 60.0, 60001)
max_wave = S * np.max(abs(np.gradient(yield_p(p_scan), p_scan)))


def evolve(height, duration):
    steps = int(np.ceil(duration * max_wave / (0.4 * dx)))
    for _ in range(steps):
        height = height + duration / steps * godunov_speed(height)
    return height


t_wall = gap_depth / (S * y_max)
t_fill = gap_depth / (D - S)
t_check = 0.9 * t_wall
h_check = evolve(h, t_check)
lip_check = h_check[lip]
assert abs(lip_check - gap_depth) < 0.5
assert abs(h_check[centre] - (D - S) * t_check) < 0.01

# Lower envelope of planes at the entrance corner
over_line = np.arange(0, lip + 1, 8)
p_env = np.linspace(0.0, 8.0, 4001)
envelope = np.array([gap_depth + np.min(p_env * abs(x[i])
                     + t_check * height_speed(p_env)) for i in over_line])
profile_error = np.max(abs(envelope - h_check[over_line]))
assert profile_error < 3.0  # first-order smoothing of the upper kink

# Upper envelope at the wall foot, compared 20 nm above the floor
foot_x = np.linspace(0.1, 60.0, 600)
foot_h = np.array([np.max(t_check * height_speed(p_scan) - p_scan * a)
                   for a in foot_x])
level = (D - S) * t_check + 20.0
fillet_formula = foot_x[np.where(foot_h > level)[0][-1]]
in_gap = (x > 0.0) & (x < gap_width / 2)
fillet_grid = x[in_gap][np.where(h_check[in_gap] > level)[0][-1]]
assert abs(fillet_formula - fillet_grid) < 2.5  # grid smoothing

# Floor at the predicted fill time
h_fill = evolve(h_check, t_fill - t_check)
assert h_fill.min() >= gap_depth - 1e-6
assert abs(h_fill[centre] - gap_depth) < 0.05

# View factors for isotropic arrivals: hemisphere quadrature
n_polar, n_azimuth = 1000, 1000
cos_polar = (np.arange(n_polar) + 0.5)[:, None] / n_polar
azimuth = 2 * np.pi * (np.arange(n_azimuth) + 0.5)[None, :] / n_azimuth
sky_x = np.sqrt(1.0 - cos_polar**2) * np.cos(azimuth)
weight = 2.0 / (n_polar * n_azimuth)
for angle in (theta_1, theta_max, np.pi / 2):
    projected = sky_x * np.sin(angle) + cos_polar * np.cos(angle)
    view = weight * np.sum(np.maximum(projected, 0.0))
    assert abs(view - (1.0 + np.cos(angle)) / 2) < 1e-3
floor_view = np.sin(np.arctan(gap_width / (2 * gap_depth)))
open_sky = abs(sky_x) < cos_polar * gap_width / (2 * gap_depth)
assert abs(weight * np.sum(cos_polar * open_sky) - floor_view) < 3e-3

# Effect of an isotropic part of the deposition
g = 0.10
tilts = np.linspace(0.0, np.radians(85.0), 20001)
sec = 1.0 / np.cos(tilts)
needed = S * yield_u(sec) / (1.0 - g + g * (1.0 + sec) / 2)
D_isotropic = needed.max()
tilt_isotropic = tilts[needed.argmax()]
balance = (D_isotropic * ((1 - g) * np.cos(tilts)
           + g * (1 + np.cos(tilts)) / 2)
           - S * yield_u(sec) * np.cos(tilts))
assert abs(balance.min()) < 1e-6
floor_isotropic = D * (1.0 - g + g * floor_view) - S
wall_growth = g * D / 2
closure_time = gap_width / (2 * wall_growth)

# Effect of the angular spread of the ions
ion_energy_eV, ion_temperature_eV = 300.0, 0.5
spread = np.sqrt(ion_temperature_eV / (2 * ion_energy_eV))
nodes, weights = np.polynomial.hermite_e.hermegauss(15)
weights = weights / weights.sum()
a = spread * nodes[:, None]
b = spread * nodes[None, :]
w2 = weights[:, None] * weights[None, :]


def spread_yield(theta):
    cosine = (np.cos(theta) + a * np.sin(theta)) / np.sqrt(1 + a*a + b*b)
    return np.sum(w2 * (1 + a * np.tan(theta)) * yield_u(1.0 / cosine))


spread_max = max(spread_yield(q) for q in np.radians(
    np.linspace(40.0, 75.0, 701))) / spread_yield(0.0)

# Ion collisions in the sheath
pressure_mTorr, gas_K = 5.0, 400.0
cross_section_m2, sheath_mm = 5e-19, 0.5
density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_K)
ion_path_mm = 1e3 / (density * cross_section_m2)
collision_probability = 1.0 - np.exp(-sheath_mm / ion_path_mm)

# Sputtered film sent below the horizon by both facets until fill time
cos_fan = 1.0 / np.sqrt(1.0 + p_fan**2)
source = S * y_fan * (1.0 - cos_fan) / 2
fan_position = S * dy_fan
per_time = -np.sum(0.5 * (source[1:] + source[:-1]) * np.diff(fan_position))
redeposited_fraction = per_time * t_fill**2 / (gap_width * gap_depth)

deg = np.degrees
print(f"gap width, depth: {gap_width:.0f}, {gap_depth:.0f} nm")
print(f"line width: {line_width:.0f} nm")
print(f"yield parameters f, Sigma: {f:.1f}, {sigma:.1f}")
print(f"sputter rate S: {S:.0f} nm/min")
print(f"largest relative yield y_max: {y_max:.4f}")
print(f"tilt of largest yield: {deg(theta_max):.2f} deg")
print(f"marginal gross rate D = S*y_max: {D_marginal:.1f} nm/min")
print(f"marginal net-to-sputter ratio: {y_max - 1:.3f}")
print(f"stopping tilts at D/S = {D_low / S:.1f}: "
      f"{deg(theta_1):.2f}, {deg(theta_2):.2f} deg")
for rate in (D_low, D_marginal, D_high):
    lip_rate = rate - S * y_max
    lip_rate = 0.0 if abs(lip_rate) < 1e-9 else lip_rate
    print(f"D = {rate:.1f} nm/min: lip {lip_rate:.1f}, "
          f"floor {rate - S:.1f} nm/min")
    print(f"  lip shift by time t_w: {lip_rate * t_wall:.1f} nm")
    print(f"  floor fill time: {gap_depth / (rate - S):.2f} min")
print(f"smallest facet tilt theta_f: {deg(np.arctan(p_facet)):.2f} deg")
print(f"relative yield at theta_f: {yield_p(p_facet):.3f}")
print(f"retreat speed of upper facet edge: {retreat:.1f} nm/min")
print(f"fillet meets lip, t_w: {t_wall:.2f} min")
print("Gap evolution on a grid, marginal D:")
print(f"  grid step: {dx:.2f} nm; check time: {t_check:.2f} min")
print(f"  lip height at check time: {lip_check:.2f} nm")
print(f"  floor height at check time: {h_check[centre]:.2f} nm")
print(f"  largest facet profile error: {profile_error:.2f} nm")
print(f"  fillet width 20 nm above floor, grid: {fillet_grid:.1f} nm")
print(f"  same width from envelope: {fillet_formula:.1f} nm")
print(f"  floor height at fill time: {h_fill[centre]:.2f} nm")
print(f"  lip height at fill time: {h_fill[lip]:.2f} nm")
print("Neglected effects, marginal D:")
print(f"  ion energy: {ion_energy_eV:.0f} eV")
print(f"  transverse ion temperature: {ion_temperature_eV:.1f} eV")
print(f"  rms ion angle per axis: {deg(spread):.2f} deg")
print(f"  y_max with ion spread: {spread_max:.4f}")
print(f"  pressure: {pressure_mTorr:.0f} mTorr; gas: {gas_K:.0f} K")
print(f"  ion cross section: {cross_section_m2:.1e} m2")
print(f"  sheath: {sheath_mm:.1f} mm; ion path: {ion_path_mm:.1f} mm")
print(f"  sheath collision probability: {100*collision_probability:.1f} %")
print(f"  isotropic part of deposition: {100 * g:.0f} %")
print(f"  marginal D with it: {D_isotropic:.1f} nm/min")
print(f"  tilt that stops there: {deg(tilt_isotropic):.2f} deg")
print(f"  floor-centre view factor: {floor_view:.4f}")
print(f"  initial floor rate with it: {floor_isotropic:.1f} nm/min")
print(f"  initial growth of each wall at the lip: {wall_growth:.1f} nm/min")
print(f"  sideways closure time at that rate: {closure_time:.2f} min")
print(f"  facet film sent below horizon / gap volume: {redeposited_fraction:.2f}")
print("every check passed")
```

Output:

```
gap width, depth: 200, 400 nm
line width: 500 nm
yield parameters f, Sigma: 3.0, 1.2
sputter rate S: 100 nm/min
largest relative yield y_max: 2.5828
tilt of largest yield: 66.42 deg
marginal gross rate D = S*y_max: 258.3 nm/min
marginal net-to-sputter ratio: 1.583
stopping tilts at D/S = 2.0: 51.45, 74.23 deg
D = 200.0 nm/min: lip -58.3, floor 100.0 nm/min
  lip shift by time t_w: -90.3 nm
  floor fill time: 4.00 min
D = 258.3 nm/min: lip 0.0, floor 158.3 nm/min
  lip shift by time t_w: 0.0 nm
  floor fill time: 2.53 min
D = 300.0 nm/min: lip 41.7, floor 200.0 nm/min
  lip shift by time t_w: 64.6 nm
  floor fill time: 2.00 min
smallest facet tilt theta_f: 57.03 deg
relative yield at theta_f: 2.271
retreat speed of upper facet edge: 82.4 nm/min
fillet meets lip, t_w: 1.55 min
Gap evolution on a grid, marginal D:
  grid step: 0.25 nm; check time: 1.39 min
  lip height at check time: 400.00 nm
  floor height at check time: 220.62 nm
  largest facet profile error: 0.83 nm
  fillet width 20 nm above floor, grid: 13.2 nm
  same width from envelope: 13.0 nm
  floor height at fill time: 400.00 nm
  lip height at fill time: 404.75 nm
Neglected effects, marginal D:
  ion energy: 300 eV
  transverse ion temperature: 0.5 eV
  rms ion angle per axis: 1.65 deg
  y_max with ion spread: 2.5623
  pressure: 5 mTorr; gas: 400 K
  ion cross section: 5.0e-19 m2
  sheath: 0.5 mm; ion path: 16.6 mm
  sheath collision probability: 3.0 %
  isotropic part of deposition: 10 %
  marginal D with it: 240.8 nm/min
  tilt that stops there: 65.45 deg
  floor-centre view factor: 0.2425
  initial floor rate with it: 138.7 nm/min
  initial growth of each wall at the lip: 12.9 nm/min
  sideways closure time at that rate: 7.74 min
  facet film sent below horizon / gap volume: 0.44
every check passed
```
